# Johnson's f-sum rule for the inverse dielectric matrix, with local and nonlocal potentials

## 1. One electron in a plane wave

Take a single electron in a periodic box of volume $\mathcal V$, in Hartree atomic units ($\hbar=m=e=4\pi\epsilon_0=1$), and let its Hamiltonian be any function $\varepsilon(\mathbf p)$ of the momentum operator. The electron sits in the plane wave $\mathbf p$. A weak potential energy $\phi\,e^{i\mathbf k\cdot\mathbf r}e^{-izt}+\text{c.c.}$ with $\mathbf k\ne0$ is switched on slowly: $z=\omega+i\eta$ with $\eta>0$, so that $e^{-izt}=e^{-i\omega t}e^{\eta t}$ vanishes at $t\to-\infty$. To first order in $\phi$ only two other plane waves are reached,

$$\psi=\frac{e^{-i\varepsilon(\mathbf p)t}}{\sqrt{\mathcal V}}\left[e^{i\mathbf p\cdot\mathbf r}+c_+e^{i(\mathbf p+\mathbf k)\cdot\mathbf r}+c_-e^{i(\mathbf p-\mathbf k)\cdot\mathbf r}\right],\qquad \omega_\pm=\varepsilon(\mathbf p\pm\mathbf k)-\varepsilon(\mathbf p).$$

Projecting the Schrödinger equation on these two waves gives $i\dot c_+=\omega_+c_++\phi e^{-izt}$ and $i\dot c_-=\omega_-c_-+\phi^*e^{iz^*t}$. The solutions that vanish at $t\to-\infty$ follow the driving term, $c_+=\phi e^{-izt}/(z-\omega_+)$ and $c_-=-\phi^*e^{iz^*t}/(z^*+\omega_-)$, as substitution confirms. The coefficient of $e^{i\mathbf k\cdot\mathbf r}$ in $|\psi|^2$ is $(c_++c_-^*)/\mathcal V$. Dividing it by $\phi e^{-izt}$ defines the density response function,

$$\chi(z)=\frac1{\mathcal V}\left[\frac1{z-\omega_+}-\frac1{z+\omega_-}\right].$$

For real $x$, $\operatorname{Im}\,1/(x+i\eta)=-\eta/(x^2+\eta^2)$, a Lorentzian of area $-\pi$ that tends to $-\pi\delta(x)$. Hence $\operatorname{Im}\chi=-(\pi/\mathcal V)[\delta(\omega-\omega_+)-\delta(\omega+\omega_-)]$. The second delta function sits at $\omega=-\omega_-$ and has the opposite sign, so in the first moment the two add:

$$\int_{-\infty}^{\infty}\omega\operatorname{Im}\chi\,d\omega=-\frac{\pi}{\mathcal V}\,[\varepsilon(\mathbf p+\mathbf k)+\varepsilon(\mathbf p-\mathbf k)-2\varepsilon(\mathbf p)].\tag{1}$$

Three cases contain what happens later.

For $\varepsilon=p^2/2$, $\omega_\pm=\pm\mathbf k\cdot\mathbf p+k^2/2$ and the bracket is $k^2$ whatever $\mathbf p$ is. With the density $n=1/\mathcal V$ the moment is $-\pi k^2n$. This is the f-sum rule; it knows nothing about the state except its density.

The two terms are equal only if $\mathbf k\cdot\mathbf p=0$. For $\mathbf p=0$ the integral over positive frequencies is half of the total, $-\tfrac\pi2k^2n$. For a state whose current has a component along $\mathbf k$ the halves differ, and only the full integral is fixed.

For $\varepsilon=p^2/2+U(\mathbf p)$ the bracket acquires the second difference $U(\mathbf p+\mathbf k)+U(\mathbf p-\mathbf k)-2U(\mathbf p)$, which in general depends on the state. A constant $U$ drops out, and so does a term linear in $\mathbf p$; a term $\alpha p^2$ gives $2\alpha k^2$ for every $\mathbf p$ and merely changes the mass. A $U(\mathbf p)$ that is the Fourier transform of a kernel of finite range is a potential that moves the electron from one point to another, a nonlocal potential. A tight-binding chain is the extreme case: for $\varepsilon=-2t\cos pa$ the identity $\cos(p+k)a+\cos(p-k)a=2\cos pa\cos ka$ turns the bracket into $-2\varepsilon(p)(1-\cos ka)$, proportional to the band energy and not to the number of electrons.

## 2. Response matrix of an interacting crystal

Now take $N$ electrons in a crystal of volume $\mathcal V$ with periodic boundary conditions, fixed nuclei, Hamiltonian $H$, eigenstates $|n\rangle$, excitation energies $\omega_n=E_n-E_0$ and a nondegenerate ground state $|0\rangle$. Define

$$\rho_{\mathbf k}=\sum_{j=1}^Ne^{-i\mathbf k\cdot\mathbf r_j},\qquad \rho_{\mathbf k}^\dagger=\rho_{-\mathbf k},\qquad n(\mathbf G)=\frac{\langle0|\rho_{\mathbf G}|0\rangle}{\mathcal V},\qquad n_0=n(0)=\frac N{\mathcal V},$$

so that the ground-state density is $n(\mathbf r)=\sum_{\mathbf G}n(\mathbf G)e^{i\mathbf G\cdot\mathbf r}$. An external potential energy $\phi\,e^{i\mathbf k'\cdot\mathbf r}e^{-izt}+\text{c.c.}$ adds $\phi\,\rho^\dagger_{\mathbf k'}e^{-izt}+\phi^*\rho_{\mathbf k'}e^{iz^*t}$ to $H$. With

$$a_{n\mathbf k}=\langle n|\rho_{\mathbf k}^\dagger|0\rangle,\qquad b_{n\mathbf k}=\langle n|\rho_{\mathbf k}|0\rangle,$$

and the state written as $e^{-iE_0t}(|0\rangle+\sum_nc_n|n\rangle)$, the first-order equation $i\dot c_n=\omega_nc_n+\phi\,a_{n\mathbf k'}e^{-izt}+\phi^*b_{n\mathbf k'}e^{iz^*t}$ is solved as before:

$$c_n=\frac{\phi\,a_{n\mathbf k'}e^{-izt}}{z-\omega_n}-\frac{\phi^*b_{n\mathbf k'}e^{iz^*t}}{z^*+\omega_n}.$$

The induced Fourier component of the density is $\delta\langle\rho_{\mathbf k}\rangle/\mathcal V=\sum_n(c_na^*_{n\mathbf k}+c_n^*b_{n\mathbf k})/\mathcal V$, because $\langle0|\rho_{\mathbf k}|n\rangle=a_{n\mathbf k}^*$. The part proportional to $\phi e^{-izt}$ comes from the first term of $c_n$ and from the second term of $c_n^*$; the remainder is the response to the conjugate half of the perturbation. Therefore

$$\chi_{\mathbf k\mathbf k'}(z)=\frac1{\mathcal V}\sum_n\left[\frac{a^*_{n\mathbf k}a_{n\mathbf k'}}{z-\omega_n}-\frac{b_{n\mathbf k}b^*_{n\mathbf k'}}{z+\omega_n}\right].\tag{2}$$

The term $n=0$ may be kept or dropped, since both numerators equal $\langle\rho_{\mathbf k}\rangle\langle\rho_{\mathbf k'}\rangle^*$ and both denominators equal $z$.

A lattice translation of all electrons commutes with $H$, multiplies the nondegenerate $|0\rangle$ by a phase, and replaces $\rho_{\mathbf k}$ by $e^{-i\mathbf k\cdot\mathbf R}\rho_{\mathbf k}$. The first sum in (2) is $\langle0|\rho_{\mathbf k}(z-H+E_0)^{-1}\rho^\dagger_{\mathbf k'}|0\rangle$, which therefore equals itself times $e^{-i(\mathbf k-\mathbf k')\cdot\mathbf R}$, and likewise the second sum. So $\chi$ vanishes unless $\mathbf k-\mathbf k'$ is a reciprocal lattice vector. From here on $\mathbf k=\mathbf q+\mathbf G$ and $\mathbf k'=\mathbf q+\mathbf G'$, with $\mathbf q\neq0$ in the first zone, and $\chi_{\mathbf G\mathbf G'}(\mathbf q,z)$ is a matrix.

The induced density acts on a test electron through a potential energy obeying $-\nabla^2\delta V_H=4\pi\,\delta n$, so $\delta V_H(\mathbf k)=v(\mathbf k)\delta n(\mathbf k)$ with $v(\mathbf k)=4\pi/k^2$. The inverse dielectric matrix maps the external potential to the external plus the induced one:

$$\epsilon^{-1}_{\mathbf G\mathbf G'}=\delta_{\mathbf G\mathbf G'}+v(\mathbf k)\chi_{\mathbf G\mathbf G'},\qquad \tilde\epsilon^{-1}_{\mathbf G\mathbf G'}=\delta_{\mathbf G\mathbf G'}+v^{1/2}(\mathbf k)\chi_{\mathbf G\mathbf G'}v^{1/2}(\mathbf k').\tag{3}$$

The second, symmetrized form is related to the first by $\epsilon^{-1}=v^{1/2}\tilde\epsilon^{-1}v^{-1/2}$. The screened interaction of the GW approximation is $W=\epsilon^{-1}v=v+v\chi v$.

Check: for one electron in a plane wave, $a$ is nonzero (and equal to 1) only for the state $\mathbf p+\mathbf k$, and $b$ only for $\mathbf p-\mathbf k$, so (2) reduces to the result of section 1.

## 3. The first moment is a double commutator

For each $n$ the numerators $W^+_n=a^*_{n\mathbf k}a_{n\mathbf k'}$ and $W^-_n=b_{n\mathbf k}b^*_{n\mathbf k'}$ are Hermitian matrices in $(\mathbf G,\mathbf G')$, and in general complex. The delta functions of (2) are therefore isolated by the anti-Hermitian part of the matrix $\chi$. For a Hermitian $W$ and a complex number $\lambda$, $(\lambda W-\lambda^*W)/2i=W\operatorname{Im}\lambda$, so for $\eta\to0^+$

$$A(\omega)\equiv\frac{\chi-\chi^\dagger}{2i}=-\frac\pi{\mathcal V}\sum_n\left[W_n^+\delta(\omega-\omega_n)-W_n^-\delta(\omega+\omega_n)\right].\tag{4}$$

The first moments over the two half axes are

$$\int_0^\infty\omega A\,d\omega=-\pi M^+,\quad\int_{-\infty}^0\omega A\,d\omega=-\pi M^-,\qquad M^\pm=\frac1{\mathcal V}\sum_n\omega_nW_n^\pm .$$

Since $\sum_n\omega_n|n\rangle\langle n|=H-E_0$, the sums close: $\mathcal VM^+=\langle\rho_{\mathbf k}(H-E_0)\rho^\dagger_{\mathbf k'}\rangle$ and, reading $b^*_{n\mathbf k'}=\langle0|\rho^\dagger_{\mathbf k'}|n\rangle$, $\mathcal VM^-=\langle\rho^\dagger_{\mathbf k'}(H-E_0)\rho_{\mathbf k}\rangle$. Compare the expansion

$$[[\rho_{\mathbf k},H],\rho^\dagger_{\mathbf k'}]=\rho_{\mathbf k}H\rho^\dagger_{\mathbf k'}-H\rho_{\mathbf k}\rho^\dagger_{\mathbf k'}-\rho^\dagger_{\mathbf k'}\rho_{\mathbf k}H+\rho^\dagger_{\mathbf k'}H\rho_{\mathbf k}.\tag{5}$$

In the ground-state average, $H$ at the far left or far right acts on $|0\rangle$ and gives $E_0$. The first two terms are then $\mathcal VM^+$ and the last two $\mathcal VM^-$:

$$\int_{-\infty}^\infty\omega A_{\mathbf G\mathbf G'}\,d\omega=-\pi M_{\mathbf G\mathbf G'},\qquad M=M^++M^-=\frac1{\mathcal V}\langle0|[[\rho_{\mathbf k},H],\rho^\dagger_{\mathbf k'}]|0\rangle.\tag{6}$$

Only the eigenstate property of $|0\rangle$ was used in this step. Without a further symmetry, neither $M^+$ nor $M^-$ alone is a commutator, and each alone involves the two-body correlations of the state.

The same matrix governs high frequencies. With $1/(z-\omega_n)=1/z+\omega_n/z^2+\dots$ and $-1/(z+\omega_n)=-1/z+\omega_n/z^2-\dots$, the $1/z$ coefficient of (2) is $\sum_n(W^+_n-W^-_n)=\langle[\rho_{\mathbf k},\rho^\dagger_{\mathbf k'}]\rangle=0$, because both operators are functions of position. The leading term is

$$\chi(z)\to M/z^2.\tag{7}$$

### Half axis and time reversal

Suppose there is an antiunitary $\Theta$ that commutes with $H$ and leaves positions unchanged (no magnetic field, no magnetic order in the ground state). Then $\Theta\rho_{\mathbf k}\Theta^{-1}=\rho^\dagger_{\mathbf k}$, since $i\to-i$, and $\Theta|0\rangle$ is $|0\rangle$ up to a phase. Let $g=\delta(\omega-H+E_0)$, a real function of $H$ that commutes with $\Theta$. Antiunitarity means $\langle\varphi|\psi\rangle=\langle\Theta\varphi|\Theta\psi\rangle^*$, so

$$\langle0|\rho_{\mathbf k}\,g\,\rho^\dagger_{\mathbf k'}|0\rangle=\langle0|\rho^\dagger_{\mathbf k}\,g\,\rho_{\mathbf k'}|0\rangle^*=\langle0|\rho^\dagger_{\mathbf k'}\,g\,\rho_{\mathbf k}|0\rangle.\tag{8}$$

The left side is the weight $W^+$ at excitation energy $\omega$ and the right side is $W^-$ at the same energy. Thus $A(-\omega)=-A(\omega)$, $M^+=M^-=M/2$ and

$$\int_0^\infty\omega A_{\mathbf G\mathbf G'}\,d\omega=-\frac\pi2M_{\mathbf G\mathbf G'}.\tag{9}$$

Without time reversal (9) is not guaranteed, while (6) stands.

### What "Im" means for a matrix

One may try to write the rule with $\operatorname{Im}\epsilon^{-1}_{\mathbf G\mathbf G'}$. For an off-diagonal element this is correct only under a further condition. If the crystal has an inversion centre at the origin, inversion sends $\rho_{\mathbf k}\to\rho^\dagger_{\mathbf k}$ and gives $\langle\rho_{\mathbf k}g\rho^\dagger_{\mathbf k'}\rangle=\langle\rho^\dagger_{\mathbf k}g\rho_{\mathbf k'}\rangle$. By the first equality in (8) the left side is also the complex conjugate of the right side, so the weights are real, and then $A_{\mathbf G\mathbf G'}=\operatorname{Im}\chi_{\mathbf G\mathbf G'}$. In other cases write $\chi=B+iA$ with $B$ the Hermitian part; then $\operatorname{Im}\chi_{\mathbf G\mathbf G'}=\operatorname{Im}B_{\mathbf G\mathbf G'}+\operatorname{Re}A_{\mathbf G\mathbf G'}$. By (7) the first piece falls off as $\operatorname{Im}M_{\mathbf G\mathbf G'}/\omega^2$, so $\int_0^\infty\omega\operatorname{Im}\chi\,d\omega$ diverges logarithmically when $M_{\mathbf G\mathbf G'}$ is complex. A shift of origin by $\mathbf d$ is enough to cause this, since it multiplies the element by $e^{-i(\mathbf G-\mathbf G')\cdot\mathbf d}$. The object that obeys the rule is $v(\mathbf k)A_{\mathbf G\mathbf G'}$, or equivalently the anti-Hermitian part of $\tilde\epsilon^{-1}$. It is not the anti-Hermitian part of the unsymmetrized matrix: $(v\chi-\chi^\dagger v)/2i$ has the element $[v(\mathbf k)\chi_{\mathbf G\mathbf G'}-v(\mathbf k')\chi^*_{\mathbf G'\mathbf G}]/2i$, which differs from $v(\mathbf k)A_{\mathbf G\mathbf G'}$ when $|\mathbf k|\ne|\mathbf k'|$. Diagonal elements have none of these problems.

The first moment of the anti-Hermitian part of $\chi$ is now fixed by the double commutator in (6), and with time reversal each half axis carries half of it. It remains to evaluate that commutator for local and for nonlocal potentials.
